\section*{Cumulant and Dyson spectra at the Fr\"ohlich band bottom}

One electron sits in an otherwise empty, isotropic parabolic band of mass $m$ and couples to a dispersionless longitudinal optical (LO) phonon of energy $\omega_0$. Its wave vector is $k=0$ and the temperature is $T=0$. Units with $\hbar=1$ are used in the formulas, and energies $\omega$ count from the bare band bottom. The Fr\"ohlich coupling in a crystal volume $\Omega$ is
\begin{equation}
|V_q|^2=\frac{4\pi\alpha\,\omega_0^2\,\ell}{\Omega q^2},\qquad \ell=\frac{1}{\sqrt{2m\omega_0}},
\label{eq:V}
\end{equation}
with the dimensionless coupling constant $\alpha>0$. The retarded Green's function $G$ and the spectral function $A$ follow the conventions
\begin{equation}
G(\omega)=\int dt\,e^{i\omega t}G(t),\qquad A(\omega)=-\frac{1}{\pi}\,\mathrm{Im}\,G(\omega),\qquad \int A\,d\omega=1 .
\end{equation}

\subsection*{Problem 1: the self-energy}

Find the self-energy $\Sigma(\omega)$ to second order in $V_q$, and write it as a sum over intermediate energies.

\textbf{Solution.} At $T=0$ there is no phonon to absorb, so the electron first emits one. The intermediate state holds a phonon and a bare electron of wave vector $-q$:
\begin{equation}
\Sigma(\omega)=\sum_q\frac{|V_q|^2}{\omega-\omega_0-q^2/2m+i0^+}.
\end{equation}
With $Q=q\ell$ the kinetic energy is $q^2/2m=\omega_0Q^2$. The factor $q^2$ of the volume element cancels the $1/q^2$ of the coupling, and for $\omega<\omega_0$
\begin{equation}
\Sigma(\omega)=-\frac{2\alpha\omega_0}{\pi}\int_0^\infty\frac{dQ}{Q^2+1-\omega/\omega_0}
=-\frac{\alpha\,\omega_0^{3/2}}{\sqrt{\omega_0-\omega}} .
\label{eq:sigma}
\end{equation}
The mass has dropped out.

Now label the intermediate states by their energy $x=\omega_0(1+Q^2)$, so that $dx=2\omega_0Q\,dQ$. This gives
\begin{equation}
\Sigma(\omega)=\int_{\omega_0}^\infty\frac{\beta(x)\,dx}{\omega-x+i0^+},\qquad
\beta(x)=\frac{\alpha\,\omega_0^{3/2}}{\pi\sqrt{x-\omega_0}} .
\label{eq:beta}
\end{equation}
For $\omega>\omega_0$ the shift $\omega\to\omega+i0^+$ turns $\sqrt{\omega_0-\omega}$ into $-i\sqrt{\omega-\omega_0}$. There the self-energy is purely imaginary, $\Sigma=-i\pi\beta(\omega)$.

\subsection*{Problem 2: the cumulant function}

Write $G(t)=-i\theta(t)\,e^{C(t)}$ and keep the part of $C$ that is linear in $\alpha$. Find $C(t)$.

\textbf{Solution.} The bare function is $G_0(t)=-i\theta(t)$, or $G_0(\omega)=1/(\omega+i0^+)$. Expanding the exponential to first order in $C$ gives the correction $-i\theta(t)C(t)$. Perturbation theory gives the same correction as $G_0\Sigma G_0$, so the two must agree:
\begin{equation}
-iC(t)=\int\frac{d\omega}{2\pi}\,e^{-i\omega t}\,\frac{\Sigma(\omega)}{(\omega+i0^+)^2},\qquad t>0 .
\end{equation}
Insert (\ref{eq:beta}) and close the contour in the lower half plane, which multiplies the sum of residues by $-i$. For each $x$ there are two poles:

\begin{itemize}
\item The simple pole at $\omega=x$ has the residue $e^{-ixt}/x^2$.
\item The double pole at $\omega=0$ has the residue $it/x-1/x^2$.
\end{itemize}

Their sum gives
\begin{equation}
C(t)=\int_{\omega_0}^\infty dx\,\beta(x)\,\frac{e^{-ixt}+ixt-1}{x^2} .
\label{eq:C}
\end{equation}
The three terms in the numerator have separate roles. The linear term shifts the energy, the constant lowers the weight of the main peak, and the oscillating term produces phonon sidebands.

\subsection*{Problem 3: peak energy and peak weight}

Evaluate the linear and constant terms of (\ref{eq:C}).

\textbf{Solution.} The linear term has the form $-iEt$ with $E=-\int\beta\,dx/x$. The constant term is $-\bar n$ with $\bar n=\int\beta\,dx/x^2$. Substitute $x=\omega_0(1+u^2)$, for which $\beta\,dx=(2\alpha\omega_0^2/\pi)\,du$:
\begin{align}
E&=-\frac{2\alpha\omega_0}{\pi}\int_0^\infty\frac{du}{1+u^2}=-\alpha\,\omega_0,\label{eq:E}\\
\bar n&=\frac{2\alpha}{\pi}\int_0^\infty\frac{du}{(1+u^2)^2}=\frac{\alpha}{2}.\label{eq:n}
\end{align}
The integrals over $u$ are $\pi/2$ and $\pi/4$. The Green's function becomes
\begin{equation}
G(t)=-i\theta(t)\,Z\,e^{-iEt}\exp\!\left[\int_{\omega_0}^\infty dx\,\rho(x)\,e^{-ixt}\right],\qquad
Z=e^{-\alpha/2},\quad \rho(x)=\frac{\beta(x)}{x^2}.
\label{eq:Gt}
\end{equation}
By (\ref{eq:sigma}), $E$ equals $\Sigma(0)$: the cumulant peak sits at the self-energy taken at the bare energy.

\subsection*{Problem 4: the phonon bands}

Transform (\ref{eq:Gt}) to energy. Find the onset and weight of each sideband, the shape of the first one and the centroid of the spectrum.

\textbf{Solution.} Expand the remaining exponential in powers of its integral. The term of order $n$ oscillates as $e^{-i(E+x_1+\dots+x_n)t}$, and each such oscillation transforms into a delta function:
\begin{equation}
A(\omega)=Z\sum_{n=0}^\infty\frac{1}{n!}\int dx_1\cdots dx_n\,\rho(x_1)\cdots\rho(x_n)\,
\delta(\omega-E-x_1-\dots-x_n).
\label{eq:A}
\end{equation}
The term $n=0$ is the main peak $Z\,\delta(\omega-E)$. Every $x_i$ is at least $\omega_0$, so the $n$-phonon band starts at $E+n\omega_0$. Since $\int\rho\,dx=\alpha/2$, its weight is
\begin{equation}
P_n=e^{-\alpha/2}\,\frac{(\alpha/2)^n}{n!},
\label{eq:P}
\end{equation}
a Poisson distribution of mean $\alpha/2$. The weights add up to 1.

With $y=\omega-E$, the energy above the main peak, the first band is
\begin{equation}
A_1=\frac{Z\alpha\,\omega_0^{3/2}}{\pi\,y^2\sqrt{y-\omega_0}},\qquad y>\omega_0 .
\label{eq:A1}
\end{equation}
It diverges as an inverse square root at its onset, but its area is finite. The two-phonon band opens at $y=2\omega_0$. The fraction of the first band's area that lies below this point follows from the integral in (\ref{eq:n}), cut off at $u=1$:
\begin{equation}
f=\frac{4}{\pi}\int_0^1\frac{du}{(1+u^2)^2}=\frac12+\frac1\pi .
\label{eq:f}
\end{equation}

The second band starts differently. Near its onset, two inverse square roots are convolved, and $\int_0^1dr/\sqrt{r(1-r)}=\pi$. The band therefore opens with a finite step of height $Z\alpha^2/(2\pi\omega_0)$.

For the centroid, the mean of $x$ under $\rho$ is $\int x\rho\,dx/\int\rho\,dx=\alpha\omega_0/(\alpha/2)=2\omega_0$. The mean phonon number is $\alpha/2$, so the centroid of $A$ is $E+(\alpha/2)(2\omega_0)=0$. The main peak moves down, and the sidebands hold the centroid at the bare band bottom.

\subsection*{Problem 5: the Dyson spectrum from the same self-energy}

Put (\ref{eq:sigma}) into the Dyson form $G(\omega)=1/[\omega-\Sigma(\omega)]$. Find its peak, its peak weight and its sideband, and compare them with the cumulant results.

\textbf{Solution.} Below $\omega_0$ the self-energy is real, and a sharp peak occurs where $\omega=\Sigma(\omega)$:
\begin{equation}
E_D=-\frac{\alpha\,\omega_0}{\sqrt{1-E_D/\omega_0}} .
\label{eq:ED}
\end{equation}
Set $s=\sqrt{1-E_D/\omega_0}>0$. The condition becomes a cubic equation:
\begin{equation}
s^3-s=\alpha,\qquad E_D=-(s^2-1)\,\omega_0 .
\label{eq:s}
\end{equation}
The left side is negative for $0<s<1$ and grows from zero without bound for $s>1$, so there is one positive root and it exceeds 1. Since $E_D=-\alpha\omega_0/s$, the Dyson shift is smaller in magnitude than the cumulant shift.

The slope of the self-energy at the peak is $\Sigma'(E_D)=-\alpha/(2s^3)$. The peak weight is then
\begin{equation}
Z_D=\frac{1}{1-\Sigma'(E_D)}=\frac{2s^2}{3s^2-1},
\label{eq:ZD}
\end{equation}
where $\alpha=s^3-s$ was used.

Above $\omega_0$ the self-energy is $-i\pi\beta$, and the spectral function is
\begin{equation}
A_D(\omega)=\frac{\beta}{\omega^2+\pi^2\beta^2}
=\frac{\alpha\,\omega_0^{3/2}\sqrt{\omega-\omega_0}}{\pi\left[\omega^2(\omega-\omega_0)+\alpha^2\omega_0^3\right]} .
\label{eq:AD}
\end{equation}
This sideband starts at $\omega_0$ above the \emph{bare} band bottom. Measured from the Dyson peak, the onset lies at
\begin{equation}
\omega_0-E_D=\omega_0+|E_D|=s^2\omega_0 .
\label{eq:onset}
\end{equation}
The cumulant places its onset at $\omega_0$ above its own peak. The line shapes also differ: (\ref{eq:AD}) vanishes as a square root at the onset, where (\ref{eq:A1}) diverges.

For small $\alpha$ the two peaks agree to first order. Both shifts tend to $-\alpha\omega_0$ and both peak weights to $1-\alpha/2$. The energies part at second order, where $|E|-|E_D|$ tends to $\alpha^2\omega_0/2$.

\subsection*{Problem 6: the conduction-band bottom of GaAs}

Apply both spectra to GaAs with the given coupling constant $\alpha=$ 0.068. The compiled LO frequency is 293 cm$^{-1}$ (Han 2011). The listing states no temperature, and the value is taken as the phonon energy of the $T=0$ model.

\textbf{Solution.} The phonon energy is Planck's constant times the speed of light times the wavenumber, which gives $\omega_0=$ 36.3 meV. The cubic in (\ref{eq:s}) has the root $s=$ 1.0324. Equations (\ref{eq:E}), (\ref{eq:Gt}) and (\ref{eq:P}) then supply the cumulant column below, and (\ref{eq:s})--(\ref{eq:onset}) the Dyson column.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & Cumulant & Dyson\\
\hline
Peak below bare band bottom (meV) & 2.47 & 2.39\\
Peak weight (\%) & 96.7 & 97.0\\
Total sideband weight (\%) & 3.34 & 3.00\\
First onset above the peak (meV) & 36.3 & 38.7\\
First onset above bare band bottom (meV) & 33.9 & 36.3\\
\hline
\end{tabular}
\end{center}

In the cumulant spectrum, the one-phonon band carries 3.29 \% of the weight and the two-phonon band 0.0559 \%. The two-phonon band opens 72.7 meV above the main peak. By (\ref{eq:f}), 81.8 \% of the one-phonon band lies below that point.

The peak energies differ by 0.0775 meV, whereas the peak-to-onset spacings differ by 2.39 meV. The spacing is therefore the more sensitive test of which construction was used. Reading the Dyson spacing as the phonon energy would overstate $\omega_0$ by 6.59 \%. In the cumulant spectrum the same reading returns $\omega_0$ itself, because the one-phonon band starts at $E+\omega_0$.